**Quasidegenerate NEVPT2 for the two lowest singlet sigma states of LiF**

The program builds the effective Hamiltonian diag(E₁, E₂) + W from state-averaged CAS(2,2)SCF states. Here E_m are the reference energies and W is the second-order strongly contracted NEVPT2 matrix, used in symmetrized form. It asserts that the raw W agrees with an explicit determinant calculation in a truncated orbital space, and that its diagonal agrees with an independent NEVPT2 code when that code's orbitals and orbital energies are used. It also asserts positive denominators, exactly two sign changes of the state-specific gap over the computed points, and a nonzero quasidegenerate gap at both crossings. For a two-configuration model with coupling V and differential correlation energy Δ, it compares the predicted crossings with numerical diagonalization for one case with Δ > 4V, and finds none in a case with Δ < 4V. The output shows state-specific crossings at 4.35 Å and 5.82 Å, where the quasidegenerate gaps are 0.637 eV and 0.086 eV. The quasidegenerate gap has one local minimum over the computed points.

## Numerical check

```python
"""Quasidegenerate strongly contracted NEVPT2 for two singlet sigma states of LiF.

Result under test: with reference energies E_m and second-order matrix
    W_nm = - sum_g <phi_g(n)|phi_g(m)> / (E_g(m) - E_m),   phi_g(m) = P_g H |m>,
the state-specific energies E_m + W_mm cross twice along the bond length R,
while the eigenvalues of diag(E) + (W + W^T)/2 stay apart.
g labels a spatial occupation pattern of inactive and virtual orbitals;
E_g(m) is the Dyall energy of phi_g(m). Reference: state-averaged CAS(2,2)SCF.
Diabatic symbols: a = ionic minus neutral reference energy, V = coupling,
Delta = extra correlation energy of the ionic diabat, w = correction to V.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.interpolate import PchipInterpolator
from scipy.optimize import brentq
from pyscf import gto, scf, mcscf, ao2mo, fci, symm, mrpt, lib
from pyscf.fci import cistring

lib.num_threads(1)
EV = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10
N_CORE = 5
BASIS = {"F": "6-31+g*", "Li": "6-31g"}

# Ladder operators of the four active spin orbitals (index 2*orbital + spin).
ANN = []
for k in range(4):
    matrix = np.eye(1)
    for j in range(4):
        factor = np.diag([1.0, -1.0]) if j < k else np.eye(2)
        if j == k:
            factor = np.array([[0.0, 1.0], [0.0, 0.0]])
        matrix = np.kron(matrix, factor)
    ANN.append(matrix)
ANN = np.array(ANN)
CRE = ANN.transpose(0, 2, 1)
CA = np.einsum("aij,bjk->abik", CRE, ANN)
CC = np.einsum("aij,bjk->abik", CRE, CRE)
AA = np.einsum("bij,ajk->abik", ANN, ANN)
CCA = np.einsum("abij,cjk->abcik", CC, ANN)
CAA = np.einsum("aij,bcjk->abcik", CRE, AA)
CCAA = np.einsum("abij,cdjk->abcdik", CC, AA)
VACUUM = np.eye(16)[0]


def pair(p, q):
    return CRE[2 * p] @ CRE[2 * q + 1] @ VACUUM


SINGLETS = np.array([pair(0, 0), pair(1, 1),
                     (pair(0, 1) + pair(1, 0)) / np.sqrt(2)])


def core_fock(h1, eri, nc):
    return (h1 + 2 * np.einsum("pqii->pq", eri[:, :, :nc, :nc])
            - np.einsum("piiq->pq", eri[:, :nc, :nc, :]))


def nevpt_matrix(h1, eri, eps, nc=N_CORE):
    """Active energies, states, raw W and smallest denominator (hartree)."""
    c, t, v = np.arange(nc), np.arange(nc, nc + 2), np.arange(nc + 2, len(h1))
    one = np.eye(2)

    def g(p, q, r, s):
        direct = eri[np.ix_(p, r, q, s)].transpose(0, 2, 1, 3)
        exchange = eri[np.ix_(p, s, q, r)].transpose(0, 2, 3, 1)
        full = (np.einsum("pqrs,ac,bd->paqbrcsd", direct, one, one)
                - np.einsum("pqrs,ad,bc->paqbrcsd", exchange, one, one))
        return full.reshape(2 * len(p), 2 * len(q), 2 * len(r), 2 * len(s))

    fock = core_fock(h1, eri, nc)

    def f(p, q):
        return np.kron(fock[np.ix_(p, q)], one)

    h_act = (np.einsum("ab,abij->ij", f(t, t), CA)
             + 0.25 * np.einsum("abcd,abcdij->ij", g(t, t, t, t), CCAA))
    energies, vectors = np.linalg.eigh(SINGLETS @ h_act @ SINGLETS.T)
    states = vectors[:, :2].T @ SINGLETS
    w = np.zeros((2, 2))
    smallest = [np.inf]

    def add(coef, n_ext, strings, shift, weight):
        split = [d for n in coef.shape[:n_ext] for d in (n // 2, 2)]
        order = (list(range(0, 2 * n_ext, 2)) + list(range(1, 2 * n_ext, 2))
                 + [2 * n_ext])
        shift = shift.ravel()
        coef = coef.reshape(split + [-1]).transpose(order)
        coef = coef.reshape(shift.size, 2 ** n_ext, -1)
        strings = strings.reshape(-1, 16, 16)
        made = np.einsum("kxy,my->kmx", strings, states)
        phi = np.tensordot(coef, made, 1)
        flat = phi.transpose(0, 2, 1, 3).reshape(shift.size, 2, -1)
        overlap = flat @ flat.transpose(0, 2, 1)
        energy = (phi * (phi @ h_act)).sum(axis=(1, 3))
        for m in range(2):
            norm = overlap[:, m, m]
            ok = norm > 1e-14
            gap = shift[ok] + energy[ok, m] / norm[ok] - energies[m]
            if gap.size:
                smallest[0] = min(smallest[0], gap.min())
            w[:, m] -= weight * (overlap[ok, :, m] / gap[:, None]).sum(axis=0)

    ec, ev = eps[c], eps[v]
    plus = np.add.outer
    vv, cc = plus(ev, ev), plus(ec, ec)
    # Two holes and two particles: the active state is untouched.
    spin_shift = plus(np.repeat(np.repeat(vv, 2, 0), 2, 1),
                      -np.repeat(np.repeat(cc, 2, 0), 2, 1))
    w -= np.eye(2) * 0.25 * np.sum(g(v, v, c, c) ** 2 / spin_shift)
    smallest[0] = min(smallest[0], spin_shift.min())
    add(g(v, t, c, c).transpose(0, 2, 3, 1), 3, CRE, plus(ev, -cc), 0.5)
    add(g(v, v, c, t), 3, ANN, plus(vv, -ec), 0.5)
    add(0.5 * g(t, t, c, c).transpose(2, 3, 0, 1), 2, CC, -cc, 0.5)
    add(0.5 * g(v, v, t, t), 2, AA, vv, 0.5)
    mixed = g(v, t, c, t).transpose(0, 2, 1, 3)
    mixed = mixed.reshape(2 * len(v), 2 * len(c), 16)
    add(np.concatenate([mixed, f(v, c)[:, :, None]], axis=2), 2,
        np.concatenate([CA.reshape(16, 16, 16), np.eye(16)[None]]),
        plus(ev, -ec), 1.0)
    hole = 0.5 * g(t, t, c, t).transpose(2, 0, 1, 3).reshape(2 * len(c), 64)
    add(np.concatenate([f(c, t), hole], axis=1), 1,
        np.concatenate([CRE, CCA.reshape(64, 16, 16)]), -ec, 1.0)
    particle = 0.5 * g(v, t, t, t).reshape(2 * len(v), 64)
    add(np.concatenate([f(v, t), particle], axis=1), 1,
        np.concatenate([ANN, CAA.reshape(64, 16, 16)]), ev, 1.0)
    return energies[:2], states, w, smallest[0]


def determinant_matrix(h1, eri, eps, states, nc=N_CORE):
    """W from explicit determinants, H and Dyall products by an FCI engine."""
    n, nelec = len(h1), (nc + 1, nc + 1)
    strings = np.array(cistring.make_strings(range(n), nc + 1), dtype=np.int64)
    act = slice(nc, nc + 2)
    outside = [p for p in range(n) if p not in (nc, nc + 1)]
    code = sum(3 ** p * ((strings >> p) & 1) for p in outside)
    labels = code[:, None] + code[None, :]
    reference = sum(2 * 3 ** p for p in range(nc))
    h_dyall = np.diag(eps).copy()
    h_dyall[act, act] = core_fock(h1, eri, nc)[act, act]
    eri_dyall = np.zeros_like(eri)
    eri_dyall[act, act, act, act] = eri[act, act, act, act]

    def product(h, two, vector):
        packed = fci.direct_spin1.absorb_h1e(h, two, n, nelec, 0.5)
        return fci.direct_spin1.contract_2e(packed, vector, n, nelec)

    where = [int(np.where(strings == (2 ** nc - 1) + 2 ** (nc + p))[0][0])
             for p in range(2)]
    phis, dyall_energy = [], []
    for state in states:
        psi = np.zeros((len(strings), len(strings)))
        for p in range(2):
            for q in range(2):
                psi[where[p], where[q]] = pair(p, q) @ state
        dyall_energy.append(np.sum(psi * product(h_dyall, eri_dyall, psi)))
        phi = np.array(product(h1, eri, psi)).reshape(psi.shape)
        phi[labels == reference] = 0.0
        phis.append(phi)
    _, group = np.unique(labels.ravel(), return_inverse=True)
    group = group.ravel()
    w = np.zeros((2, 2))
    for m in range(2):
        image = np.array(product(h_dyall, eri_dyall, phis[m])).ravel()
        norm = np.bincount(group, (phis[m] ** 2).ravel())
        energy = np.bincount(group, phis[m].ravel() * image)
        ok = norm > 1e-14
        gap = energy[ok] / norm[ok] - dyall_energy[m]
        for k in range(2):
            overlap = np.bincount(group, (phis[k] * phis[m]).ravel())
            w[k, m] = -np.sum(overlap[ok] / gap)
    return w


def mo_integrals(mol, mo):
    h = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    eri = ao2mo.kernel(mol.intor("int2e", aosym="s8"), mo)
    return mo.T @ h @ mo, ao2mo.restore(1, eri, mo.shape[1])


def irreps(mol, mo):
    return np.array(symm.label_orb_symm(mol, mol.irrep_id, mol.symm_orb, mo))


points = []


def solve(distance):
    """CASSCF reference and NEVPT2 matrix at one bond length (angstrom)."""
    mol = gto.M(atom=[["F", (0, 0, 0)], ["Li", (0, 0, distance / BOHR)]],
                unit="Bohr", basis=BASIS, symmetry="C2v", verbose=0)
    mf = scf.RHF(mol)
    if points:
        mf.max_cycle = 1
    mf.kernel()
    if points:
        near = min(points, key=lambda p: abs(1 / p["R"] - 1 / distance))
        old = near["mo"]
        s, u = np.linalg.eigh(old.T @ mol.intor("int1e_ovlp") @ old)
        guess = old @ (u / np.sqrt(s)) @ u.T
    else:
        start = np.array(mf.mo_coeff)
        ids = irreps(mol, start)
        filled = np.array(mf.mo_occ) > 0
        sigma = np.where(filled & (ids == 0))[0][-1]
        sigma_star = np.where(~filled & (ids == 0))[0][0]
        core = [p for p in np.where(filled)[0] if p != sigma]
        virtual = [p for p in np.where(~filled)[0] if p != sigma_star]
        guess = start[:, core + [sigma, sigma_star] + virtual]
    mc = mcscf.CASSCF(mf, 2, 2)
    mc.conv_tol = 1e-8
    mc.fix_spin_(ss=0)
    mc = mc.state_average_([0.5, 0.5])
    mc.verbose = 0
    mc.kernel(guess)
    assert mc.converged
    mo = np.array(mc.mo_coeff)
    density = mc.make_rdm1()
    fock = mf.get_hcore() + np.array(mf.get_veff(mol, density))
    ids, n = irreps(mol, mo), mo.shape[1]
    eps = np.einsum("pi,pq,qi->i", mo, fock, mo)
    for block in (np.arange(N_CORE), np.arange(N_CORE + 2, n)):
        for irrep in np.unique(ids[block]):
            idx = block[ids[block] == irrep]
            e, u = np.linalg.eigh(mo[:, idx].T @ fock @ mo[:, idx])
            mo[:, idx] = mo[:, idx] @ u
            eps[idx] = e
        order = block[np.argsort(eps[block])]
        mo[:, block], eps[block] = mo[:, order], eps[order]
    h1, eri = mo_integrals(mol, mo)
    e_act, states, w, smallest = nevpt_matrix(h1, eri, eps)
    inactive = np.trace((h1 + core_fock(h1, eri, N_CORE))[:N_CORE, :N_CORE])
    energy = e_act + inactive + mol.energy_nuc()
    assert np.allclose(energy, np.sort(mc.e_states), atol=1e-6, rtol=0)
    assert smallest > 0
    # Two-state dipole matrix along the F -> Li direction, in e*angstrom.
    xyz = mol.atom_coords()
    axis = (xyz[1] - xyz[0]) / np.linalg.norm(xyz[1] - xyz[0])
    r = mo.T @ np.einsum("x,xpq->pq", axis, mol.intor("int1e_r")) @ mo
    constant = (mol.atom_charges() @ (xyz @ axis)
                - 2 * np.trace(r[:N_CORE, :N_CORE]))
    r_act = np.kron(r[N_CORE:N_CORE + 2, N_CORE:N_CORE + 2], np.eye(2))
    operator = np.einsum("ab,abij->ij", r_act, CA)
    dipole = BOHR * (constant * np.eye(2) - states @ operator @ states.T)
    w_sym = (w + w.T) / 2
    qd = np.linalg.eigvalsh(np.diag(energy) + w_sym)
    ss = energy + np.diag(w)
    point = dict(R=distance, mol=mol, mo=mo, eps=eps, h1=h1, eri=eri, w=w,
                 states=states, E=energy, ss=ss, qd=qd, dipole=dipole,
                 smallest=smallest, cas_gap=EV * (energy[1] - energy[0]),
                 ss_gap=EV * (ss[1] - ss[0]), qd_gap=EV * (qd[1] - qd[0]),
                 coupling=EV * w_sym[0, 1])
    assert np.isclose(point["qd_gap"],
                      np.hypot(point["ss_gap"], 2 * point["coupling"]),
                      atol=1e-6)
    points.append(point)
    return point


# Two-diabat model: zeros of the state-specific gap from numerical eigenvectors.
def model_gap(a, delta, v):
    e, u = np.linalg.eigh(np.array([[a, v], [v, 0.0]]))
    e = e + np.diag(u.T @ np.diag([-delta, 0.0]) @ u)
    return e[1] - e[0]


a_grid = np.linspace(-1, 2, 601) + 1e-4
found = [brentq(model_gap, x, y, args=(1.0, 0.2))
         for x, y in zip(a_grid[:-1], a_grid[1:])
         if model_gap(x, 1.0, 0.2) * model_gap(y, 1.0, 0.2) < 0]
root = np.sqrt(1.0 - 16 * 0.2 ** 2)
assert np.allclose(found, [(1 - root) / 2, (1 + root) / 2], atol=1e-9)
assert min(model_gap(a, 1.0, 0.3) for a in a_grid) > 0

# Outward scan, uniform in 1/R, until the state-specific order is restored.
after = 0
for inverse in np.arange(0.30, 0.055, -0.02):
    new = solve(1 / inverse)
    if new["ss_gap"] > 0 and any(p["ss_gap"] < 0 for p in points):
        after += 1
    if after == 2:
        break
scan = list(points)


def sign_changes():
    line = sorted(points, key=lambda p: p["R"])
    return [(p, q) for p, q in zip(line[:-1], line[1:])
            if p["ss_gap"] * q["ss_gap"] < 0]


assert len(sign_changes()) == 2, [(p["R"], p["ss_gap"]) for p in scan]
crossings = []
for which in range(2):
    for repeat in range(2):
        left, right = sign_changes()[which]
        line = sorted(points, key=lambda p: 1 / p["R"])
        curve = PchipInterpolator([1 / p["R"] for p in line],
                                  [p["ss_gap"] for p in line])
        last = solve(1 / brentq(curve, 1 / right["R"], 1 / left["R"]))
    crossings.append(last)
assert len(sign_changes()) == 2
for p in crossings:
    assert abs(p["ss_gap"]) < 0.02 and 2 * abs(p["coupling"]) > 1e-3

# Full W against explicit determinants, three virtual orbitals kept.
p = crossings[0]
virtual = np.arange(N_CORE + 2, len(p["eps"]))
strength = [p["eri"][x, N_CORE, x, N_CORE]
            + p["eri"][x, N_CORE + 1, x, N_CORE + 1] for x in virtual]
chosen = np.sort(virtual[np.argsort(strength)[-3:]])
keep = np.concatenate([np.arange(N_CORE + 2), chosen])
h_small = p["h1"][np.ix_(keep, keep)]
eri_small = np.ascontiguousarray(p["eri"][np.ix_(keep, keep, keep, keep)])
_, small_states, w_fast, _ = nevpt_matrix(h_small, eri_small, p["eps"][keep])
w_det = determinant_matrix(h_small, eri_small, p["eps"][keep], small_states)
det_error = np.abs(w_fast - w_det).max()
assert det_error < 1e-7 and abs(w_det[0, 1]) > 1e-5, (w_fast, w_det)

# Diagonal of W against an independent NEVPT2 code with its own orbitals.
plain = gto.M(atom=[["F", p["mol"].atom_coords()[0]],
                    ["Li", p["mol"].atom_coords()[1]]],
              unit="Bohr", basis=BASIS, verbose=0)
mf_plain = scf.RHF(plain)
mf_plain.max_cycle = 1
mf_plain.kernel()
casci = mcscf.CASCI(mf_plain, 2, 2)
casci.fcisolver.nroots = 3
casci.kernel(p["mo"])
singlet_roots = [k for k in range(3)
                 if fci.spin_square(casci.ci[k], 2, (1, 1))[0] < 0.1]
assert len(singlet_roots) == 2
code_error = 0.0
for m, k in enumerate(singlet_roots):
    other = mrpt.NEVPT(casci, root=k)
    other.verbose = 0
    correction = other.kernel()
    h_o, eri_o = mo_integrals(plain, np.array(other.mo_coeff))
    mine = nevpt_matrix(h_o, eri_o, np.array(other.mo_energy))[2][m, m]
    code_error = max(code_error, abs(mine - correction))
assert code_error < 2e-6, code_error

# Dipole diabats where the state-specific order is most strongly inverted.
mid = min(scan, key=lambda q: q["ss_gap"])
mu, u = np.linalg.eigh(mid["dipole"])
h_dia = EV * u.T @ np.diag(mid["E"] - mid["E"].mean()) @ u
w_dia = EV * u.T @ ((mid["w"] + mid["w"].T) / 2) @ u
a = h_dia[1, 1] - h_dia[0, 0]
phase = np.sign(h_dia[0, 1])
v, w_off = phase * h_dia[0, 1], phase * w_dia[0, 1]
delta = w_dia[0, 0] - w_dia[1, 1]
rebuilt = mid["cas_gap"] + (-delta * a + 4 * v * w_off) / mid["cas_gap"]
assert np.isclose(rebuilt, mid["ss_gap"], atol=1e-6)
assert abs(mu[1] / mid["R"] - 1) < 0.2 and abs(mu[0] / mid["R"]) < 0.2
assert delta > 4 * v and abs(w_off) < 0.25 * delta

print("LiF, F 6-31+G*, Li 6-31G, basis functions:", len(p["eps"]))
print("inactive orbitals:", N_CORE, " active orbitals: 2  active electrons: 2")
print("model Delta=1, V=0.2 (eV): zeros at a = %.4f, %.4f eV" % tuple(found))
print("model Delta=1, V=0.3 (eV): smallest SS gap = %.4f eV"
      % min(model_gap(x, 1.0, 0.3) for x in a_grid))
print("R/angstrom  CASSCF gap/eV  SS gap/eV  QD gap/eV  |W12|/eV")
for q in scan:
    print("%8.3f %12.4f %12.4f %10.4f %10.4f" % (
        q["R"], q["cas_gap"], q["ss_gap"], q["qd_gap"], abs(q["coupling"])))
for name, q in zip(("inner", "outer"), crossings):
    print(name, "SS crossing: R = %.3f angstrom = %.3f bohr"
          % (q["R"], q["R"] / BOHR))
    print("  CASSCF gap = %.4f eV, residual SS gap = %.5f eV"
          % (q["cas_gap"], q["ss_gap"]))
    print("  QD gap = %.5f eV, 2|W12| = %.5f eV"
          % (q["qd_gap"], 2 * abs(q["coupling"])))
    sign = np.sign(q["coupling"])
    print("  W11, W22 = %.4f, %.4f eV" % tuple(EV * np.diag(q["w"])))
    print("  raw W12, W21 (common phase) = %.5f, %.5f eV"
          % (sign * EV * q["w"][0, 1], sign * EV * q["w"][1, 0]))
    print("  CASSCF energies = %.6f, %.6f hartree" % tuple(q["E"]))
    print("  QD energies = %.6f, %.6f hartree" % tuple(q["qd"]))
print("diabats at R = %.3f angstrom:" % mid["R"])
print("  dipoles neutral, ionic = %.3f, %.3f e*angstrom" % tuple(mu))
print("  a = %.4f eV, V = %.4f eV, Delta = %.4f eV, w = %.4f eV"
      % (a, v, delta, w_off))
print("  4V = %.4f eV, SS gap rebuilt = %.4f eV" % (4 * v, rebuilt))
ordered = [q["qd_gap"] for q in sorted(points, key=lambda q: q["R"])]
minima = sum(y < x and y < z for x, y, z in
             zip(ordered[:-2], ordered[1:-1], ordered[2:]))
print("local minima of QD gap over all computed points:", minima)
print("smallest QD gap computed = %.5f eV at R = %.3f angstrom" % min(
    (q["qd_gap"], q["R"]) for q in points))
print("smallest perturber denominator = %.3f eV"
      % (EV * min(q["smallest"] for q in points)))
print("largest deviation from determinant W = %.1e hartree" % det_error)
print("largest deviation from independent NEVPT2 = %.1e hartree" % code_error)
print("OK")
```

Running it gives:

```
LiF, F 6-31+G*, Li 6-31G, basis functions: 27
inactive orbitals: 5  active orbitals: 2  active electrons: 2
model Delta=1, V=0.2 (eV): zeros at a = 0.2000, 0.8000 eV
model Delta=1, V=0.3 (eV): smallest SS gap = 0.1382 eV
R/angstrom  CASSCF gap/eV  SS gap/eV  QD gap/eV  |W12|/eV
   3.333       1.4408       1.9379     2.0486     0.3321
   3.571       1.1479       1.4584     1.6312     0.3654
   3.846       0.8961       0.9018     1.1926     0.3902
   4.167       0.7410       0.2759     0.7818     0.3657
   4.545       0.7501      -0.1921     0.5438     0.2544
   5.000       0.9144      -0.2721     0.3830     0.1348
   5.556       1.1618      -0.1011     0.1598     0.0619
   6.250       1.4413       0.1574     0.1648     0.0245
   7.143       1.7303       0.4379     0.4382     0.0075
inner SS crossing: R = 4.347 angstrom = 8.215 bohr
  CASSCF gap = 0.7229 eV, residual SS gap = -0.00038 eV
  QD gap = 0.63717 eV, 2|W12| = 0.63717 eV
  W11, W22 = -5.4404, -6.1637 eV
  raw W12, W21 (common phase) = 0.32304, 0.31414 eV
  CASSCF energies = -106.765540, -106.738972 hartree
  QD energies = -106.977185, -106.953769 hartree
outer SS crossing: R = 5.822 angstrom = 11.001 bohr
  CASSCF gap = 1.2746 eV, residual SS gap = 0.00001 eV
  QD gap = 0.08636 eV, 2|W12| = 0.08636 eV
  W11, W22 = -5.2049, -6.4795 eV
  raw W12, W21 (common phase) = 0.04427, 0.04210 eV
  CASSCF energies = -106.760592, -106.713753 hartree
  QD energies = -106.953455, -106.950281 hartree
diabats at R = 5.000 angstrom:
  dipoles neutral, ionic = -0.020, 4.985 e*angstrom
  a = 0.8466 eV, V = 0.1728 eV, Delta = 1.2003 eV, w = -0.0994 eV
  4V = 0.6912 eV, SS gap rebuilt = -0.2721 eV
local minima of QD gap over all computed points: 1
smallest QD gap computed = 0.08544 eV at R = 5.830 angstrom
smallest perturber denominator = 3.803 eV
largest deviation from determinant W = 4.2e-16 hartree
largest deviation from independent NEVPT2 = 8.1e-15 hartree
OK
```
